# Hartree–Fock Hessian-vector products from one Fock-like build: test program

```python
"""
Result under test: the Hartree-Fock orbital Hessian acts on a trial rotation x
through one Fock-like build from a symmetrized transition density.
  RHF: Hx = 4 [F_vv x - x F_oo + (J(D1) - K(D1)/2)_vo],
       D1 = 2 (C_v x C_o^T + transpose)
  UHF: (Hx)^s = 2 [F^s_vv x^s - x^s F^s_oo + (J(P1a + P1b) - K(P1s))_vo],
       P1s = C_v^s x^s C_o^sT + transpose
Symbols: C real orbitals, o occupied, v virtual, F Fock matrix, J Coulomb,
K exchange, s spin. Orbitals move as C exp(X), X_vo = x, X_ov = -x^T.
The orbitals need not be converged. Internal units are atomic units.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, scf

EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)
bond = 1.13
mol = gto.M(atom=f"C 0 0 0; O 0 0 {bond}", basis="6-31g",
            unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-7
mf.kernel()
assert mf.converged
n = mol.nao_nr()
no = mol.nelectron // 2
nv = n - no
h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e").reshape(n, n, n, n)
coulomb_table = eri.reshape(n * n, n * n)
exchange_table = eri.transpose(0, 3, 1, 2).reshape(n * n, n * n).copy()


def coulomb(density):
    return (coulomb_table @ density.ravel()).reshape(n, n)


def exchange(density):
    return (exchange_table @ density.ravel()).reshape(n, n)


def projector(C, nocc):
    return C[:, :nocc] @ C[:, :nocc].T


def rotate(C, x):
    nocc = x.shape[1]
    X = np.zeros((n, n))
    X[nocc:, :nocc] = x
    X[:nocc, nocc:] = -x.T
    return C @ expm(X)


def energy(Ca, na, Cb, nb):
    """Hartree-Fock energy from its definition, any spin occupation."""
    Pa, Pb = projector(Ca, na), projector(Cb, nb)
    Pt = Pa + Pb
    return (np.sum(h * Pt) + 0.5 * np.sum(coulomb(Pt) * Pt)
            - 0.5 * np.sum(exchange(Pa) * Pa)
            - 0.5 * np.sum(exchange(Pb) * Pb) + mol.energy_nuc())


def rhf_fock(C):
    D = 2 * projector(C, no)
    return h + coulomb(D) - 0.5 * exchange(D)


def uhf_focks(Cs, ns):
    Ps = [projector(C, k) for C, k in zip(Cs, ns)]
    J = coulomb(Ps[0] + Ps[1])
    return [h + J - exchange(P) for P in Ps]


def rhf_product(C, F, x, symmetrize=True):
    Co, Cv = C[:, :no], C[:, no:]
    D1 = 2 * Cv @ x @ Co.T
    if symmetrize:
        D1 = D1 + D1.T
    G = coulomb(D1) - 0.5 * exchange(D1)
    return 4 * (Cv.T @ F @ Cv @ x - x @ (Co.T @ F @ Co) + Cv.T @ G @ Co)


def uhf_product(Cs, Fs, ns, xs):
    trial = []
    for C, k, x in zip(Cs, ns, xs):
        T = C[:, k:] @ x @ C[:, :k].T
        trial.append(T + T.T)
    J = coulomb(trial[0] + trial[1])
    result = []
    for C, F, k, x, P1 in zip(Cs, Fs, ns, xs, trial):
        Co, Cv = C[:, :k], C[:, k:]
        G = J - exchange(P1)
        result.append(2 * (Cv.T @ F @ Cv @ x - x @ (Co.T @ F @ Co)
                           + Cv.T @ G @ Co))
    return result


def mo_integrals(C1, C2):
    return np.einsum("mnls,mp,nq,lr,st->pqrt", eri, C1, C1, C2, C2,
                     optimize=True)


def explicit_parts(C, F, k):
    """Orbital-energy part and (ai|bj), (ab|ij), (aj|bi), indexed a,i,b,j."""
    m = mo_integrals(C, C)
    Fm = C.T @ F @ C
    orbital = (np.einsum("ab,ij->aibj", Fm[k:, k:], np.eye(k))
               - np.einsum("ab,ij->aibj", np.eye(n - k), Fm[:k, :k]))
    aibj = m[k:, :k, k:, :k]
    abij = m[k:, k:, :k, :k].transpose(0, 2, 1, 3)
    ajbi = aibj.transpose(0, 3, 2, 1)
    return orbital, aibj, abij, ajbi


def energy_hessian_product(energy_of, x, step=0.004):
    """Every component of Hx from energies: mixed differences, extrapolated."""
    def mixed(k, t):
        e = np.zeros(x.size)
        e[k] = 1.0
        return (energy_of(t * (x + e)) - energy_of(t * (x - e))
                - energy_of(t * (e - x)) + energy_of(-t * (x + e))) / (4*t*t)
    return np.array([(4 * mixed(k, step / 2) - mixed(k, step)) / 3
                     for k in range(x.size)])


def random_orbitals():
    A = 0.2 * rng.normal(size=(n, n))
    return mf.mo_coeff @ expm(A - A.T)


# The energy functional itself agrees with the SCF program.
C0 = mf.mo_coeff
E0 = energy(C0, no, C0, no)
assert abs(E0 - mf.e_tot) < 1e-9

# RHF at unconverged orbitals: all columns, then energy differences.
C = random_orbitals()
F = rhf_fock(C)
size = nv * no
grad_random = np.linalg.norm(4 * C[:, no:].T @ F @ C[:, :no])
assert grad_random > 0.1
orb, aibj, abij, ajbi = explicit_parts(C, F, no)
H_rhf = 4 * (orb + 4 * aibj - abij - ajbi).reshape(size, size)
columns = np.array([rhf_product(C, F, u.reshape(nv, no)).ravel()
                    for u in np.eye(size)]).T
dev_rhf = np.max(np.abs(columns - H_rhf))
assert dev_rhf < 1e-9
x = rng.normal(size=size)
x /= np.linalg.norm(x)


def rhf_energy_of(y):
    R = rotate(C, y.reshape(nv, no))
    return energy(R, no, R, no)


Hx = rhf_product(C, F, x.reshape(nv, no)).ravel()
fd_rhf = np.max(np.abs(energy_hessian_product(rhf_energy_of, x) - Hx))
assert fd_rhf < 1e-5  # rounding and truncation of second differences

# A one-sided density keeps only part of the response.
H_one = 4 * (orb + 2 * aibj - abij).reshape(size, size)
one_sided = rhf_product(C, F, x.reshape(nv, no), symmetrize=False).ravel()
assert np.max(np.abs(one_sided - H_one @ x)) < 1e-9
loss_one_sided = np.linalg.norm(one_sided - Hx) / np.linalg.norm(Hx)
assert loss_one_sided > 1e-3
T = 2 * C[:, no:] @ x.reshape(nv, no) @ C[:, :no].T
G_T = coulomb(T) - 0.5 * exchange(T)
G_sym = coulomb(T + T.T) - 0.5 * exchange(T + T.T)
assert np.max(np.abs(G_T + G_T.T - G_sym)) < 1e-10

# Spin relations on closed-shell orbitals.
xm = x.reshape(nv, no)
same = uhf_product([C, C], [F, F], [no, no], [xm, xm])
assert all(np.max(np.abs(2 * s.ravel() - Hx)) < 1e-9 for s in same)
opposite = uhf_product([C, C], [F, F], [no, no], [xm, -xm])
H_no_coulomb = 2 * (orb - abij - ajbi).reshape(size, size)
assert np.max(np.abs(opposite[0].ravel() - H_no_coulomb @ x)) < 1e-9
assert np.max(np.abs(opposite[1] + opposite[0])) < 1e-9

# UHF with unequal occupations and different unconverged orbitals.
ns = [no + 1, no - 1]
Cs = [random_orbitals(), random_orbitals()]
Fs = uhf_focks(Cs, ns)
sizes = [(n - k) * k for k in ns]
total = sum(sizes)


def split(y):
    return [y[:sizes[0]].reshape(n - ns[0], ns[0]),
            y[sizes[0]:].reshape(n - ns[1], ns[1])]


def uhf_flat(y):
    return np.concatenate([p.ravel() for p in
                           uhf_product(Cs, Fs, ns, split(y))])


def uhf_energy_of(y):
    ya, yb = split(y)
    return energy(rotate(Cs[0], ya), ns[0], rotate(Cs[1], yb), ns[1])


blocks = []
for Cspin, Fspin, k, d in zip(Cs, Fs, ns, sizes):
    o_part, c_part, d_part, s_part = explicit_parts(Cspin, Fspin, k)
    blocks.append(2 * (o_part + 2*c_part - d_part - s_part).reshape(d, d))
cross = 4 * mo_integrals(Cs[0], Cs[1])[ns[0]:, :ns[0], ns[1]:, :ns[1]]
cross = cross.reshape(sizes[0], sizes[1])
H_uhf = np.block([[blocks[0], cross], [cross.T, blocks[1]]])
uhf_columns = np.array([uhf_flat(u) for u in np.eye(total)]).T
dev_uhf = np.max(np.abs(uhf_columns - H_uhf))
assert dev_uhf < 1e-9
y = rng.normal(size=total)
y /= np.linalg.norm(y)
fd_uhf = np.max(np.abs(energy_hessian_product(uhf_energy_of, y)
                       - uhf_flat(y)))
assert fd_uhf < 1e-5  # rounding and truncation of second differences

# Worked trial vector: highest occupied sigma to one lowest pi-star orbital.
eps = mf.mo_energy
assert abs(eps[no] - eps[no + 1]) < 1e-6
assert eps[no - 1] - eps[no - 2] > 1e-3
F0 = rhf_fock(C0)
unit = np.zeros((nv, no))
unit[0, no - 1] = 1.0
diagonal = rhf_product(C0, F0, unit)[0, no - 1]
m0 = mo_integrals(C0, C0)
i, a = no - 1, no
gap = eps[a] - eps[i]
aiai, aaii = m0[a, i, a, i], m0[a, a, i, i]
D1 = 2 * np.outer(C0[:, a], C0[:, i])
D1 = D1 + D1.T
J_part = 4 * C0[:, a] @ coulomb(D1) @ C0[:, i]
K_part = -2 * C0[:, a] @ exchange(D1) @ C0[:, i]
assert abs(J_part - 16 * aiai) < 1e-9
assert abs(K_part + 4 * (aaii + aiai)) < 1e-9
assert abs(diagonal - 4 * (gap + 3 * aiai - aaii)) < 1e-7
angle = 0.02
Crot = rotate(C0, angle * unit)
rise = energy(Crot, no, Crot, no) - E0
parabola = 0.5 * diagonal * angle**2
assert abs(rise / parabola - 1) < 0.01  # quartic term remains
orb0, c0, d0, s0 = explicit_parts(C0, F0, no)
spectrum = np.linalg.eigvalsh(4 * (orb0 + 4*c0 - d0 - s0).reshape(size, size))
assert spectrum[0] > 0


def solve_cg(apply, rhs):
    """Conjugate gradients; returns solution and number of products."""
    p, r = np.zeros_like(rhs), rhs.copy()
    d, rr, count = r.copy(), np.sum(r * r), 0
    target = 1e-20 * rr
    while rr > target and count < 300:
        q = apply(d)
        curvature = np.sum(d * q)
        assert curvature > 0
        step = rr / curvature
        p, r = p + step * d, r - step * q
        new = np.sum(r * r)
        d, rr, count = r + new / rr * d, new, count + 1
    assert rr <= target
    return p, count


def newton(Cstart, symmetrize, updates=4):
    Cn, norms, counts = Cstart.copy(), [], []
    for step in range(updates + 1):
        Fn = rhf_fock(Cn)
        g = 4 * Cn[:, no:].T @ Fn @ Cn[:, :no]
        norms.append(np.linalg.norm(g))
        if step < updates:
            p, count = solve_cg(
                lambda z: rhf_product(Cn, Fn, z, symmetrize), -g)
            counts.append(count)
            Cn = rotate(Cn, p)
    return norms, counts, energy(Cn, no, Cn, no)


shift = rng.normal(size=(nv, no))
shift_norm = 0.1
shift *= shift_norm / np.linalg.norm(shift)
Cstart = rotate(C0, shift)
start_excess = energy(Cstart, no, Cstart, no) - E0
full, full_counts, E_full = newton(Cstart, True)
part, part_counts, E_part = newton(Cstart, False)
assert full[-1] < 1e-7 and abs(E_full - E0) < 1e-9
assert full[3] < max(1e-10, full[2]**2 / full[1])  # faster than linear
assert part[-1] > 1e3 * full[-1]

print(f"CO bond length: {bond:.2f} angstrom; basis 6-31G")
print(f"basis functions, occupied, virtual: {n}, {no}, {nv}")
print(f"RHF rotations: {size}; explicit Hessian entries: {size**2}")
print(f"UHF alpha, beta electrons: {ns[0]}, {ns[1]}; rotations: {total}")
print(f"RHF total energy: {E0*EV:.4f} eV")
print(f"gradient norm at unconverged RHF test point: {grad_random*EV:.2f} eV")
print(f"RHF product vs explicit matrix, max error: {dev_rhf*EV:.1e} eV")
print(f"RHF product vs energy differences, max error: {fd_rhf*EV:.1e} eV")
print(f"UHF product vs explicit matrix, max error: {dev_uhf*EV:.1e} eV")
print(f"UHF product vs energy differences, max error: {fd_uhf*EV:.1e} eV")
print(f"relative error of one-sided product: {loss_one_sided:.4f}")
print(f"sigma orbital energy: {eps[i]*EV:.4f} eV")
print(f"pi-star orbital energy: {eps[a]*EV:.4f} eV")
print(f"orbital-energy gap: {gap*EV:.4f} eV")
print(f"integral (ai|ai): {aiai*EV:.4f} eV")
print(f"integral (aa|ii): {aaii*EV:.4f} eV")
print(f"four times gap: {4*gap*EV:.4f} eV")
print(f"Coulomb part of curvature: {J_part*EV:.4f} eV")
print(f"exchange part of curvature: {K_part*EV:.4f} eV")
print(f"diagonal curvature: {diagonal*EV:.4f} eV = {diagonal:.5f} hartree")
print(f"test rotation angle: {angle:.2f} rad")
print(f"actual energy rise: {rise*EV:.6f} eV")
print(f"parabola energy rise: {parabola*EV:.6f} eV")
print(f"lowest RHF Hessian eigenvalue: {spectrum[0]*EV:.4f} eV")
print(f"highest RHF Hessian eigenvalue: {spectrum[-1]*EV:.2f} eV")
print(f"Newton start: rotation norm {shift_norm:.2f} rad")
print(f"energy above solution at start: {start_excess*EV:.4f} eV")
for k in range(len(full)):
    print(f"gradient norm after {k} updates: symmetrized {full[k]*EV:.2e} eV,"
          f" one-sided {part[k]*EV:.2e} eV")
print(f"products per update, symmetrized: {full_counts}")
print(f"products per update, one-sided: {part_counts}")
print(f"final energy error, symmetrized: {abs(E_full-E0)*EV:.1e} eV")
print(f"final energy error, one-sided: {abs(E_part-E0)*EV:.1e} eV")
print("all good")
```

It prints:

```
CO bond length: 1.13 angstrom; basis 6-31G
basis functions, occupied, virtual: 18, 7, 11
RHF rotations: 77; explicit Hessian entries: 5929
UHF alpha, beta electrons: 8, 6; rotations: 152
RHF total energy: -3065.8313 eV
gradient norm at unconverged RHF test point: 1364.67 eV
RHF product vs explicit matrix, max error: 5.6e-12 eV
RHF product vs energy differences, max error: 4.5e-07 eV
UHF product vs explicit matrix, max error: 3.0e-12 eV
UHF product vs energy differences, max error: 5.4e-07 eV
relative error of one-sided product: 0.0203
sigma orbital energy: -14.9915 eV
pi-star orbital energy: 3.8753 eV
orbital-energy gap: 18.8668 eV
integral (ai|ai): 1.5972 eV
integral (aa|ii): 12.6469 eV
four times gap: 75.4671 eV
Coulomb part of curvature: 25.5551 eV
exchange part of curvature: -56.9763 eV
diagonal curvature: 44.0459 eV = 1.61866 hartree
test rotation angle: 0.02 rad
actual energy rise: 0.008808 eV
parabola energy rise: 0.008809 eV
lowest RHF Hessian eigenvalue: 32.2285 eV
highest RHF Hessian eigenvalue: 2382.15 eV
Newton start: rotation norm 0.10 rad
energy above solution at start: 4.3883 eV
gradient norm after 0 updates: symmetrized 1.32e+02 eV, one-sided 1.32e+02 eV
gradient norm after 1 updates: symmetrized 7.53e-01 eV, one-sided 1.89e+00 eV
gradient norm after 2 updates: symmetrized 5.21e-04 eV, one-sided 9.11e-01 eV
gradient norm after 3 updates: symmetrized 2.23e-09 eV, one-sided 4.82e-01 eV
gradient norm after 4 updates: symmetrized 1.31e-12 eV, one-sided 2.60e-01 eV
products per update, symmetrized: [48, 50, 46, 45]
products per update, one-sided: [48, 49, 47, 47]
final energy error, symmetrized: 7.7e-13 eV
final energy error, one-sided: 1.2e-04 eV
all good
```
